# Oxygen Overbinding and the Vacancy Formation Energy in Silica: a program that tests the result

```python
"""
Result under test: if a functional makes the well depth D of O2 too large by
delta, the oxygen-rich formation energy of a neutral oxygen vacancy,
    E_f = R - D/2,   R = E(vacancy) + E(O atom) - E(perfect),
is lowered by delta/2 when R is held fixed. The oxygen-poor value is unchanged,
and the dilute vacancy fraction rises by exp(delta / (2 k T)).
Symbols: mu = chemical potential, k = Boltzmann constant, T = temperature,
p = gas pressure, g = thermal part of the chemical potential of O2.
The vacancy is modelled by disiloxane -> disilane + O (fixed geometries).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.special import gammaln
from pyscf import gto, dft, lib

lib.num_threads(1)
EV = const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BASIS = {"O": "def2-tzvp", "Si": "def2-tzvp", "H": "6-31g"}


def energies(atoms, spin=0, start=None):
    """PBE energy, PBE0 energy on the PBE density (both eV), and the density."""
    mol = gto.M(atom=atoms, basis=BASIS, spin=spin, verbose=0)
    method = dft.UKS if spin else dft.RKS
    mf = method(mol, xc="pbe").density_fit(auxbasis="def2-tzvp-jkfit")
    mf.grids.level = 1
    mf.conv_tol = 1e-7
    mf.kernel(dm0=start)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    density = mf.make_rdm1()
    e_pbe = mf.e_tot
    mf.xc = "pbe0"
    e_pbe0 = mf.energy_tot(density)
    return e_pbe * HARTREE, e_pbe0 * HARTREE, density


def silyl(si, partner):
    """SiH3 group at si, bonded to partner; tetrahedral angles, Si-H 1.48 A."""
    si, partner = np.array(si, float), np.array(partner, float)
    axis = (si - partner) / np.linalg.norm(si - partner)
    z = np.array([0.0, 0.0, 1.0])
    side = np.cross(axis, z)
    group = [("Si", tuple(si))]
    for phi in np.radians([0, 120, 240]):
        radial = np.cos(phi) * side + np.sin(phi) * z
        h = si + 1.48 * (axis / 3 + np.sqrt(8) / 3 * radial)
        group.append(("H", tuple(h)))
    return group


# ---------- electronic-structure part ----------
SI_O, SI_O_SI, SI_SI, SI_SI_LONG = 1.64, 144.0, 2.35, 2.50
half = np.radians(SI_O_SI / 2)
si_a = SI_O * np.array([np.sin(half), np.cos(half), 0])
si_b = si_a * np.array([-1, 1, 1])
origin = np.zeros(3)
disiloxane = [("O", (0.0, 0.0, 0.0))] + silyl(si_a, origin) + silyl(si_b, origin)


def disilane(length):
    a, b = [length / 2, 0, 0], [-length / 2, 0, 0]
    return silyl(a, b) + silyl(b, a)


atom_pbe, atom_pbe0, _ = energies([("O", (0, 0, 0))], spin=2)
bonds = np.array([1.22, 1.17, 1.27])
scan, guess = [], None
for bond in bonds:
    result = energies([("O", (0, 0, 0)), ("O", (0, 0, bond))], 2, guess)
    guess = result[2]
    scan.append(result[:2])
scan = np.array(scan)
curve = np.polyfit(bonds - 1.22, scan[:, 0] - scan[0, 0], 2)
bond_min = 1.22 - curve[1] / (2 * curve[0])
depth_pbe = 2 * atom_pbe - scan[0, 0]
depth_pbe0 = 2 * atom_pbe0 - scan[0, 1]
perfect = energies(disiloxane)
vacancy = energies(disilane(SI_SI))
stretched = energies(disilane(SI_SI_LONG), 0, vacancy[2])
removal_pbe = vacancy[0] + atom_pbe - perfect[0]
removal_pbe0 = vacancy[1] + atom_pbe0 - perfect[1]

DEPTH_MEASURED_ROUGH = 5.2   # eV, rough measured well depth of O2
assert 1.19 < bond_min < 1.25
assert 0.7 < depth_pbe - DEPTH_MEASURED_ROUGH < 1.4   # PBE overbinds by about 1 eV
assert depth_pbe - depth_pbe0 > 0.5                   # a hybrid binds O2 less

# ---------- zero-temperature limits of the oxygen reservoir ----------
delta = 1.0                  # eV, overbinding of O2
HEAT_SILICA_ROUGH = 9.4      # eV per SiO2 from Si and O2, rough measured size
depth_over, depth_right = depth_pbe, depth_pbe - delta
# energy of SiO2 counted from crystalline Si and two free O atoms
silica = -(HEAT_SILICA_ROUGH + depth_right)


def oxygen_range(depth):
    """Lowest and highest mu_O (eV, from the free atom) at which silica is stable."""
    limits = []
    for sign in (1, -1):
        sol = linprog([0, sign], A_ub=[[1, 0], [0, 2]], b_ub=[0, -depth],
                      A_eq=[[1, 2]], b_eq=[silica], bounds=[(None, None)] * 2)
        assert sol.success
        limits.append(sol.x[1])
    return limits


poor_right, rich_right = oxygen_range(depth_right)
poor_over, rich_over = oxygen_range(depth_over)
assert abs((rich_over - rich_right) + delta / 2) < 1e-7
assert abs(poor_over - poor_right) < 1e-7
ef_over, ef_right = removal_pbe + rich_over, removal_pbe + rich_right
# the same energy straight from the reaction with the raw PBE molecule
ef_reaction = vacancy[0] + scan[0, 0] / 2 - perfect[0]
assert abs(ef_reaction - ef_over) < 1e-6
ef_poor = removal_pbe + poor_right

# ---------- oxygen gas in the furnace ----------
T = const.zero_Celsius + 1000.0
pressure_torr = 760.0
p = pressure_torr * const.torr
kT_J = const.k * T
kT = kT_J / EV
mass_atom = 15.999 * const.atomic_mass
mass = 2 * mass_atom
stiffness = 2 * curve[0] * EV / const.angstrom**2
omega = np.sqrt(stiffness / (mass_atom / 2))
quantum = const.hbar * omega / EV
wavenumber = omega / (2 * np.pi * const.c) / 100
inertia = mass_atom / 2 * (bond_min * const.angstrom)**2
rot_const = const.hbar**2 / (2 * inertia)
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT_J)

q_rot = kT_J / (2 * rot_const)
J = np.arange(1, 601, 2)     # only odd J occur in the ground state of 16-O2
q_rot_sum = np.sum((2 * J + 1) * np.exp(-rot_const * J * (J + 1) / kT_J))
assert abs(q_rot_sum / q_rot - 1) < 2e-3      # next term is of order B/(3kT)
box = 20e-9
n = np.arange(1, 30001)
levels = n**2 * const.h**2 / (8 * mass * box**2)
q_line_sum = np.sum(np.exp(-levels / kT_J))
assert abs(q_line_sum / (box / wavelength) - 1) < 1e-3   # edge term wavelength/(2 box)


def vibration(energy_quantum):
    """Free energy (eV) of one oscillator, zero-point energy included."""
    return energy_quantum / 2 + kT * np.log(1 - np.exp(-energy_quantum / kT))


v = np.arange(400)
vib_sum = -kT * np.log(np.sum(np.exp(-(v + 0.5) * quantum / kT)))
assert abs(vib_sum - vibration(quantum)) < 1e-9
g = vibration(quantum) - kT * np.log(3 * q_rot * kT_J / (p * wavelength**3))
furnace_over, furnace_right = ef_over + g / 2, ef_right + g / 2
fraction_over, fraction_right = np.exp(-furnace_over / kT), np.exp(-furnace_right / kT)

# ---------- closed box of lattice sites and gas, counted state by state ----------
SITES, MOLECULES, PAIRS = 1e7, 1e11, 20000
pairs = np.arange(PAIRS + 1)
log_q = np.log(MOLECULES) - g / kT    # one-molecule partition function of the box
# removal energy set low, so that about 1 site in 100000 is empty
removal_box = depth_right / 2 - g / 2 + kT * np.log(1e5)


def counted_fraction(depth, molecules):
    """Mean vacancy fraction; every two vacancies release one O2 molecule."""
    empty = 2 * pairs
    log_sites = gammaln(SITES + 1) - gammaln(empty + 1) - gammaln(SITES - empty + 1)
    log_fact = np.concatenate([[0.0], np.cumsum(np.log(molecules + pairs[1:]))])
    log_w = (log_sites - empty * removal_box / kT
             + pairs * (depth / kT + log_q) - log_fact)
    weight = np.exp(log_w - log_w.max())
    return np.sum(weight * empty) / np.sum(weight) / SITES


ratio_formula = np.exp(delta / (2 * kT))
pressure_factor = np.exp(delta / kT)
x_right = counted_fraction(depth_right, MOLECULES)
x_over = counted_fraction(depth_over, MOLECULES)
x_thin = counted_fraction(depth_right, MOLECULES / pressure_factor)
ratio_counted = x_over / x_right
assert abs(x_right / 1e-5 - 1) < 2e-3
assert abs(ratio_counted / ratio_formula - 1) < 5e-3   # site filling is of order 0.1 %
assert abs(x_thin / x_over - 1) < 5e-3                 # gas is slightly enriched

# ---------- sizes of neglected effects ----------
network_modes = np.array([1100.0, 800.0, 450.0])       # 1/cm, rough
network_quanta = const.h * const.c * 100 * network_modes / EV
network_free = np.sum(vibration(network_quanta))
spread = 0.3                                         # eV, round model width
offset = np.linspace(-9 * spread, 9 * spread, 20001)
gauss = np.exp(-offset**2 / (2 * spread**2))
gauss /= gauss.sum()


def spread_fraction(center):
    return np.sum(gauss / (1 + np.exp((center + offset) / kT)))


spread_right, spread_over = spread_fraction(furnace_right), spread_fraction(furnace_over)
spread_lowering = furnace_right + kT * np.log(spread_right)
assert abs(spread_lowering - spread**2 / (2 * kT)) < 2e-3
assert abs(spread_over / spread_right / ratio_formula - 1) < 5e-3

# ---------- output ----------
print(f"Si-O bond, Si-O-Si angle: {SI_O:.2f} angstrom, {SI_O_SI:.0f} degrees")
print(f"Si-Si bond, stretched Si-Si bond: {SI_SI:.2f}, {SI_SI_LONG:.2f} angstrom")
print(f"O2 bond length, PBE: {bond_min:.3f} angstrom")
print(f"O2 vibration, PBE: {wavenumber:.0f} 1/cm")
print(f"O2 well depth, PBE: {depth_pbe:.2f} eV")
print(f"O2 well depth, PBE0 on PBE density: {depth_pbe0:.2f} eV")
print(f"O2 well depth, rough measured: {DEPTH_MEASURED_ROUGH:.1f} eV")
print(f"PBE overbinding against rough value: {depth_pbe-DEPTH_MEASURED_ROUGH:.1f} eV")
print(f"Overbinding delta used: {delta:.2f} eV")
print(f"Corrected O2 well depth used: {depth_right:.2f} eV")
print(f"Atom-removal energy R, PBE cluster: {removal_pbe:.2f} eV")
print(f"Rough formation heat of SiO2 used: {HEAT_SILICA_ROUGH:.1f} eV")
print(f"mu_O rich, uncorrected: {rich_over:.2f} eV")
print(f"mu_O rich, corrected: {rich_right:.2f} eV")
print(f"mu_O poor, uncorrected: {poor_over:.2f} eV")
print(f"mu_O poor, corrected: {poor_right:.2f} eV")
print(f"E_f oxygen-rich, uncorrected: {ef_over:.2f} eV")
print(f"E_f oxygen-rich, corrected: {ef_right:.2f} eV")
print(f"Shift of oxygen-rich E_f: {ef_over-ef_right:.2f} eV")
print(f"Shift of oxygen-rich E_f: {(ef_over-ef_right)*EV:.2e} J")
print(f"E_f oxygen-poor, both reservoirs: {ef_poor:.2f} eV")
print(f"Temperature: {T:.2f} K; kT: {kT:.4f} eV")
print(f"Oxygen pressure: {pressure_torr:.0f} Torr")
print(f"Thermal wavelength of O2: {wavelength*1e12:.2f} pm")
print(f"Rotational partition function, formula: {q_rot:.1f}")
print(f"Rotational partition function, level sum: {q_rot_sum:.1f}")
print(f"Thermal part of mu_O, g/2: {g/2:.2f} eV")
print(f"Furnace E_f, uncorrected: {furnace_over:.2f} eV")
print(f"Furnace E_f, corrected: {furnace_right:.2f} eV")
print(f"Vacancy fraction, uncorrected: {fraction_over:.1e}")
print(f"Vacancy fraction, corrected: {fraction_right:.1e}")
print(f"Ratio of fractions, formula: {ratio_formula:.1f}")
print(f"Ratio of fractions, counted box: {ratio_counted:.1f}")
print(f"Counted box fraction, corrected: {x_right:.3e}")
print(f"Counted box fraction, uncorrected: {x_over:.3e}")
print(f"Counted box fraction, corrected, thinned gas: {x_thin:.3e}")
print(f"Equivalent pressure factor: {pressure_factor:.0f}")
print(f"Equivalent pressure: {pressure_torr/pressure_factor:.3f} Torr")
print(f"R, PBE0 on PBE density: {removal_pbe0:.2f} eV")
print(f"R, PBE minus PBE0: {removal_pbe-removal_pbe0:.2f} eV")
print(f"-D/2, PBE minus PBE0: {-(depth_pbe-depth_pbe0)/2:.2f} eV")
total = removal_pbe - removal_pbe0 - (depth_pbe - depth_pbe0) / 2
print(f"Oxygen-rich E_f, PBE minus PBE0: {total:.2f} eV")
print(f"Cost of stretched Si-Si bond, PBE: {stretched[0]-vacancy[0]:.3f} eV")
print(f"Zero-point energy of O2: {quantum/2:.3f} eV")
print("Rough network O modes: " + ", ".join(f"{m:.0f}" for m in network_modes) + " 1/cm")
print(f"Free energy of these modes: {network_free:.2f} eV")
print(f"Site-energy spread used: {spread:.2f} eV")
print(f"Lowering of effective E_f by spread: {spread_lowering:.2f} eV")
print(f"Ratio of fractions with spread: {spread_over/spread_right:.1f}")
print("all tests passed")
```

It prints:

```
Si-O bond, Si-O-Si angle: 1.64 angstrom, 144 degrees
Si-Si bond, stretched Si-Si bond: 2.35, 2.50 angstrom
O2 bond length, PBE: 1.222 angstrom
O2 vibration, PBE: 1557 1/cm
O2 well depth, PBE: 6.25 eV
O2 well depth, PBE0 on PBE density: 5.35 eV
O2 well depth, rough measured: 5.2 eV
PBE overbinding against rough value: 1.0 eV
Overbinding delta used: 1.00 eV
Corrected O2 well depth used: 5.25 eV
Atom-removal energy R, PBE cluster: 6.92 eV
Rough formation heat of SiO2 used: 9.4 eV
mu_O rich, uncorrected: -3.12 eV
mu_O rich, corrected: -2.62 eV
mu_O poor, uncorrected: -7.32 eV
mu_O poor, corrected: -7.32 eV
E_f oxygen-rich, uncorrected: 3.79 eV
E_f oxygen-rich, corrected: 4.29 eV
Shift of oxygen-rich E_f: -0.50 eV
Shift of oxygen-rich E_f: -8.01e-20 J
E_f oxygen-poor, both reservoirs: -0.41 eV
Temperature: 1273.15 K; kT: 0.1097 eV
Oxygen pressure: 760 Torr
Thermal wavelength of O2: 8.65 pm
Rotational partition function, formula: 313.4
Rotational partition function, level sum: 313.5
Thermal part of mu_O, g/2: -1.40 eV
Furnace E_f, uncorrected: 2.39 eV
Furnace E_f, corrected: 2.89 eV
Vacancy fraction, uncorrected: 3.4e-10
Vacancy fraction, corrected: 3.6e-12
Ratio of fractions, formula: 95.3
Ratio of fractions, counted box: 95.2
Counted box fraction, corrected: 1.000e-05
Counted box fraction, uncorrected: 9.524e-04
Counted box fraction, corrected, thinned gas: 9.522e-04
Equivalent pressure factor: 9089
Equivalent pressure: 0.084 Torr
R, PBE0 on PBE density: 6.70 eV
R, PBE minus PBE0: 0.22 eV
-D/2, PBE minus PBE0: -0.45 eV
Oxygen-rich E_f, PBE minus PBE0: -0.23 eV
Cost of stretched Si-Si bond, PBE: 0.088 eV
Zero-point energy of O2: 0.097 eV
Rough network O modes: 1100, 800, 450 1/cm
Free energy of these modes: -0.05 eV
Site-energy spread used: 0.30 eV
Lowering of effective E_f by spread: 0.41 eV
Ratio of fractions with spread: 95.3
all tests passed
```
